**Flat polar bands and one-layer domains: numerical companion**

The program studies a stack of polar layers with amplitude u_l, well curvature a, nearest-layer coupling J and polar band K(q) = −a + 4J sin²(qd/2), where d is the layer spacing. It asserts that the harmonic cost of a sign pattern, computed by explicit pair sums, equals the cost obtained from the dispersion K(q) − K(0). It also asserts that all 1024 patterns of a ten-layer ring remain local minima at J/a = 0.124, just below the derived sufficient limit of 1/8. Further assertions cover the continuum wall energy, a quartic interlayer coupling that the band cannot show, the elimination of nonpolar spacers, and the stray-field energy of stripes. For rough HfO2-like inputs, the narrowest surviving domain is 1 layer at J/a = 0.0125 and 4 layers at J/a = 0.5. The corresponding stripe widths in an open-circuit 10 nm film are 0.83 nm and 4.2 nm. Moving a whole flat-band wall rigidly takes about 15 MV/cm, three times the assumed breakdown field, so this kind of motion is not a realistic switching path.

## Program and output

```python
"""
Result under test: in a stack of polar layers the harmonic cost of reversing
the polarization between layers is set only by the dispersion K(q) - K(0) of
the polar band; with nearest-layer coupling only, if the bandwidth 4J is below
half the well curvature a, every sign pattern, even a one-layer domain, has a
local energy minimum.

Symbols (reduced units a = b = 1, so the well minima are u = +1 and u = -1):
  u_l  polar amplitude of layer l        J   nearest-layer harmonic coupling
  E = sum[-u^2/2 + u^4/4 + (J/2)(u_{l+1} - u_l)^2],  K(q) = -1 + 4J sin^2(q/2)
Physical scales: energy a*u0^2 = 4*barrier, field a*u0/Z with Z = P*V/u0.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import zeta


def ring_neighbours(n):
    one = np.eye(n)
    return np.roll(one, 1, axis=1) + np.roll(one, -1, axis=1)


def energy(u, J, g=0.0):
    step = np.roll(u, -1) - u
    return np.sum(-u**2 / 2 + u**4 / 4 + J * step**2 / 2 + g * step**4 / 4)


def force(u, J, field, adj):
    return (1 - 2 * J) * u - u * u * u + J * (u @ adj) + field


def relax(u, J, field=0.0, steps=20000, dt=0.2):
    """Overdamped descent; each row of u is an independent ring."""
    u = np.array(u, dtype=float)
    adj = ring_neighbours(u.shape[1])
    for _ in range(steps):
        u += dt * force(u, J, field, adj)
    return u


def lowest_curvature(u, J):
    n = len(u)
    hess = np.diag(3 * u**2 - 1 + 2 * J) - J * ring_neighbours(n)
    return np.linalg.eigvalsh(hess)[0]


def domain(n, width, start=5):
    u = np.ones(n)
    u[start:start + width] = -1
    return u


# ---- harmonic cost of sign patterns, with couplings out to four layers ----
rng = np.random.default_rng(4)
N = 24
phi = rng.normal(size=4)
q = 2 * np.pi * np.arange(N) / N
band = 0.7 + 2 * sum(phi[n - 1] * np.cos(n * q) for n in range(1, 5))


def pair_energy(u):
    return sum(phi[n - 1] * u[i] * u[(i + n) % N]
               for i in range(N) for n in range(1, 5))


uniform_pair = pair_energy(np.ones(N))
for _ in range(20):
    s = rng.choice([-1.0, 1.0], size=N)
    uq = np.fft.fft(s) / np.sqrt(N)
    spectral = 0.5 * np.sum((band - band[0]) * abs(uq)**2)
    assert abs(pair_energy(s) - uniform_pair - spectral) < 1e-9
flip = pair_energy(domain(N, 1)) - uniform_pair
assert abs(flip - 2 * (band.mean() - band[0])) < 1e-9
two_walls = pair_energy(domain(N, 12)) - uniform_pair
assert abs(two_walls / 2 + 2 * np.dot(np.arange(1, 5), phi)) < 1e-9

# ---- every sign pattern of a ten-layer ring survives just below J = 1/8 ----
J_test = 0.124
codes = np.arange(1024)
patterns = 2.0 * ((codes[:, None] >> np.arange(10)) & 1) - 1
settled = relax(patterns, J_test, steps=3000)
assert np.all(np.sign(settled) == patterns)
assert np.max(abs(force(settled, J_test, 0, ring_neighbours(10)))) < 1e-8
softest = min(lowest_curvature(u, J_test) for u in settled)
assert softest > 0

# ---- loss of an isolated reversed layer and of the alternating state ----
J_grid = np.arange(0.120, 0.1801, 0.001)
rows = len(J_grid)
single = relax(np.tile(domain(20, 1), (rows, 1)), J_grid[:, None], steps=25000)
J_single = J_grid[single.min(axis=1) < 0].max()
alternating = np.tile((-1.0)**np.arange(20) + 1e-3, (rows, 1))
alternating = relax(alternating, J_grid[:, None], steps=25000)
J_alt = J_grid[alternating.min(axis=1) < 0].max()
assert 0.125 <= J_single < 1 / 6
assert abs(J_alt - 1 / 6) < 0.0015  # grid spacing is 0.001
u_alt = relax([(-1.0)**np.arange(20)], 0.1, steps=3000)[0]
assert np.allclose(u_alt**2, 1 - 4 * 0.1, atol=1e-9)

# ---- relaxed wall energies and the continuum limit ----
J_flat, J_disp = 0.0125, 0.5


def wall_energy(J, dt=0.2):
    u = relax([domain(60, 30, 15)], J, steps=20000, dt=dt)[0]
    assert np.sum(u < 0) == 30
    return (energy(u, J) + 60 / 4) / 2


wall_flat, wall_disp = wall_energy(J_flat), wall_energy(J_disp)
wall_wide = wall_energy(2.0, dt=0.08)
continuum_wide = 2 * np.sqrt(2) / 3 * np.sqrt(2.0)
assert abs(wall_wide / continuum_wide - 1) < 0.02  # lattice correction ~1 %
assert wall_flat <= 2 * J_flat and wall_disp <= 2 * J_disp
assert abs(wall_flat / (2 * J_flat) - 1) < 0.05


# ---- narrowest domain that survives relaxation ----
def narrowest(J):
    widths = np.arange(1, 11)
    u = relax([domain(40, w, 12) for w in widths], J, steps=30000)
    alive = u.min(axis=1) < 0
    assert alive.any()
    for row in u[alive]:
        assert lowest_curvature(row, J) > 0
        assert np.max(abs(force(row, J, 0, ring_neighbours(40)))) < 1e-7
    return widths[alive].min()


min_flat, min_disp = narrowest(J_flat), narrowest(J_disp)
assert min_flat == 1 and min_disp > 1

# ---- a quartic interlayer term is invisible in the band but costs energy ----
g_test, h, n_small = 0.05, 1e-3, 8
for base in (0.0, 1.0):
    for j in range(1, n_small):
        total = 0.0
        for si in (1, -1):
            for sj in (1, -1):
                u = np.full(n_small, base)
                u[0] += si * h
                u[j] += sj * h
                total += si * sj * energy(u, 0.0, g_test)
        assert abs(total / (4 * h * h)) < 1e-5
quartic_cost = (energy(domain(20, 10), 0, g_test) + 20 / 4) / 2
assert abs(quartic_cost - 4 * g_test) < 1e-12
g_double = J_flat / 2
doubled = (energy(domain(20, 10), J_flat, g_double) + 20 / 4) / 2
assert abs(doubled - 4 * J_flat) < 1e-12

# ---- nonpolar spacers: eliminate them by a linear solve ----
k_spacer = 2.0
J_half = np.sqrt(J_flat * k_spacer)
full = np.diag(np.full(24, k_spacer)) - J_half * ring_neighbours(24)
pol, spa = np.arange(0, 24, 2), np.arange(1, 24, 2)
schur = full[np.ix_(pol, pol)] - full[np.ix_(pol, spa)] @ np.linalg.solve(
    full[np.ix_(spa, spa)], full[np.ix_(spa, pol)])
p_up, p_wall = np.ones(12), domain(12, 6, 3)
spacer_wall = 0.5 * (p_wall @ schur @ p_wall - p_up @ schur @ p_up) / 2
assert abs(spacer_wall - 2 * J_flat) < 1e-12


# ---- field that moves a straight wall by whole layers ----
def depinning_field(J):
    start = relax([domain(24, 12, 6)], J, steps=5000)
    lo, hi = 1e-3, 0.45
    for _ in range(3):
        f = np.linspace(lo, hi, 40)
        u = relax(np.tile(start, (40, 1)), J, f[:, None], steps=20000)
        moved = np.sum(u < 0, axis=1) < 12
        k = int(np.argmax(moved))
        assert moved.any() and k > 0
        lo, hi = f[k - 1], f[k]
    return hi


f_flat, f_disp = depinning_field(J_flat), depinning_field(J_disp)
f_rigid = 2 * ((1 - 2 * J_flat) / 3)**1.5
assert abs(f_flat / f_rigid - 1) < 0.05  # neighbours are not quite rigid
assert f_disp < 0.2 * f_flat

# ---- worked example: rough values in the regime of ferroelectric HfO2 ----
pitch, side, thickness = 0.5e-9, 0.5e-9, 10e-9
P0, u0, barrier_eV = 0.50, 0.5e-10, 0.4
mass_u, eps_bg, T, breakdown = 64.0, 20.0, 300.0, 5.0
area, volume = side**2, side**2 * pitch
scale_eV = 4 * barrier_eV
a_SI = scale_eV * sc.e / u0**2
mass = mass_u * sc.atomic_mass
Z = P0 * volume / u0
field_unit = a_SI * u0 / Z / 1e8  # MV/cm


def wavenumber(K):
    """Signed: a negative value stands for an imaginary frequency."""
    w = np.sqrt(abs(K) * a_SI / mass)
    return np.sign(K) * w / (2 * np.pi * sc.c * 100)


# Stray energy of stripes at two free surfaces: C * width per film area.
stray = 7 * zeta(3) * P0**2 / (np.pi**3 * sc.epsilon_0 * (1 + eps_bg))
eps_eff = sc.epsilon_0 * (1 + eps_bg) / 2
integral = quad(lambda x: -(1 - 2 * x) * np.log(2 * np.sin(np.pi * x / 2)),
                0, 1, limit=200)[0]
stray_direct = 2 * P0**2 * integral / (2 * np.pi * eps_eff)
assert abs(stray / stray_direct - 1) < 1e-6


def stripe(wall):
    sigma = wall * scale_eV * sc.e / area
    w_opt = np.sqrt(sigma * thickness / stray)
    n = np.arange(1, 60)
    w = n * pitch
    best = n[np.argmin(sigma * thickness / w + stray * w)]
    assert abs(best * pitch - w_opt) < pitch
    assert np.exp(-np.pi * thickness / w_opt) < 0.01  # surfaces independent
    return sigma, w_opt, best


sig_flat, w_flat, n_flat = stripe(wall_flat)
sig_disp, w_disp, n_disp = stripe(wall_disp)

omega = np.sqrt(2 * a_SI / mass)
x_th = sc.hbar * omega / (sc.k * T)
zero_point = np.sqrt(sc.hbar / (2 * mass * omega))
rms = zero_point / np.sqrt(np.tanh(x_th / 2))
levels = np.arange(2000)
weights = np.exp(-levels * x_th)
mean_n = np.sum((levels + 0.5) * weights) / np.sum(weights)
assert abs(rms**2 / (sc.hbar / (mass * omega) * mean_n) - 1) < 1e-9


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough, HfO2 regime)")
show("layer pitch", pitch * 1e9, "nm")
show("in-plane cell side", side * 1e9, "nm")
show("film thickness", thickness * 1e9, "nm")
show("polarization", P0 * 100, "uC/cm2")
show("polar displacement u0", u0 * 1e10, "angstrom")
show("barrier per cell", barrier_eV, "eV")
show("mode mass", mass_u, "u")
show("background permittivity", eps_bg)
show("temperature", T, "K")
show("rough breakdown field", breakdown, "MV/cm")
print("DERIVED SCALES")
show("well curvature a", scale_eV / (u0 * 1e10)**2, "eV/angstrom^2")
show("mode charge Z", Z / sc.e, "e")
show("field unit a*u0/Z", field_unit, "MV/cm")
print("STABILITY THRESHOLDS (J/a)")
show("J/a at which all 1024 patterns survive", J_test)
show("softest curvature there, over a", softest)
show("last J/a with isolated reversed layer", J_single, fmt=".3f")
show("last J/a with alternating state", J_alt, fmt=".3f")
show("continuum check J/a=2, lattice/continuum", wall_wide / continuum_wide)
print("FLAT versus DISPERSIVE (imaginary frequency shown negative)")
show("mode at zone centre, both", wavenumber(-1), "cm^-1")
for name, J, wall, sig, m, w, n, f in (
        ("flat", J_flat, wall_flat, sig_flat, min_flat, w_flat, n_flat, f_flat),
        ("disp", J_disp, wall_disp, sig_disp, min_disp, w_disp, n_disp, f_disp)):
    show(name + " J/a", J)
    show(name + " bandwidth 4J/a", 4 * J)
    show(name + " mode at zone edge", wavenumber(-1 + 4 * J), "cm^-1")
    show(name + " sharp wall energy per cell", 2 * J * scale_eV, "eV")
    show(name + " relaxed wall energy per cell", wall * scale_eV, "eV")
    show(name + " relaxed wall energy", sig * 1e3, "mJ/m2")
    show(name + " narrowest surviving domain", m, "layers", "d")
    show(name + " open-circuit stripe width", w * 1e9, "nm")
    show(name + " best whole-layer stripe", n, "layers", "d")
    show(name + " rigid wall-motion field", f * field_unit, "MV/cm")
print("NEGLECTED EFFECTS AND SPACERS")
show("flat motion field / breakdown", f_flat * field_unit / breakdown)
show("quartic g/b that doubles sharp flat wall cost", g_double)
show("spacer stiffness k_s/a", k_spacer)
show("half-layer coupling J_h/a giving flat J", J_half)
show("spacer reduction J_h/J", J_half / J_flat)
show("thermal energy", sc.k * T / sc.e, "eV")
show("zero-point rms amplitude / u0", zero_point / u0)
show("harmonic rms amplitude at temperature / u0", rms / u0)
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough, HfO2 regime)
layer pitch: 0.5 nm
in-plane cell side: 0.5 nm
film thickness: 10 nm
polarization: 50 uC/cm2
polar displacement u0: 0.5 angstrom
barrier per cell: 0.4 eV
mode mass: 64 u
background permittivity: 20
temperature: 300 K
rough breakdown field: 5 MV/cm
DERIVED SCALES
well curvature a: 6.4 eV/angstrom^2
mode charge Z: 7.802 e
field unit a*u0/Z: 41.02 MV/cm
STABILITY THRESHOLDS (J/a)
J/a at which all 1024 patterns survive: 0.124
softest curvature there, over a: 0.4273
last J/a with isolated reversed layer: 0.134
last J/a with alternating state: 0.166
continuum check J/a=2, lattice/continuum: 0.9914
FLAT versus DISPERSIVE (imaginary frequency shown negative)
mode at zone centre, both: -164.9 cm^-1
flat J/a: 0.0125
flat bandwidth 4J/a: 0.05
flat mode at zone edge: -160.7 cm^-1
flat sharp wall energy per cell: 0.04 eV
flat relaxed wall energy per cell: 0.0395 eV
flat relaxed wall energy: 25.32 mJ/m2
flat narrowest surviving domain: 1 layers
flat open-circuit stripe width: 0.833 nm
flat best whole-layer stripe: 2 layers
flat rigid wall-motion field: 14.96 MV/cm
disp J/a: 0.5
disp bandwidth 4J/a: 2
disp mode at zone edge: 164.9 cm^-1
disp sharp wall energy per cell: 1.6 eV
disp relaxed wall energy per cell: 1.005 eV
disp relaxed wall energy: 644.4 mJ/m2
disp narrowest surviving domain: 4 layers
disp open-circuit stripe width: 4.202 nm
disp best whole-layer stripe: 8 layers
disp rigid wall-motion field: 1.441 MV/cm
NEGLECTED EFFECTS AND SPACERS
flat motion field / breakdown: 2.992
quartic g/b that doubles sharp flat wall cost: 0.00625
spacer stiffness k_s/a: 2
half-layer coupling J_h/a giving flat J: 0.1581
spacer reduction J_h/J: 12.65
thermal energy: 0.02585 eV
zero-point rms amplitude / u0: 0.06721
harmonic rms amplitude at temperature / u0: 0.09436
ALL CHECKS PASSED
```
